\section*{Band-filling correction and cell-size convergence for a shallow donor supercell}

\section{Form of the correction}

In a periodic supercell whose side $L$ is not much larger than the donor's Bohr radius, a shallow donor places its electron in conduction states that extend through the whole cell. The repeated donors act as a dense doped crystal, and a $k$-point mesh with points away from $\Gamma$ fills its conduction band above the minimum. An isolated donor has no such filling.

Dimensions fix how this artefact scales. For an isotropic parabolic band of mass $m^*$, the only kinetic energy that can be built from the cell size is $\hbar^2/(m^*L^2)$. With static dielectric constant $\varepsilon$, the Coulomb energy is of order $e^2/(4\pi\varepsilon_0\varepsilon L)$. Their ratio is set by $L/a^*$, where
\begin{equation}
a^*=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{m^*e^2},\qquad
E^*=\frac{\hbar^2}{m^*a^{*2}} .
\end{equation}
For a nearly uniform electron in a small cell, the energy is therefore
\begin{equation}
E_{\rm raw}\simeq E^*\left[c_{\rm mesh}\left(\frac{a^*}{L}\right)^2
+c_1\frac{a^*}{L}\right],
\label{eq:scaling}
\end{equation}
apart from terms due to the finite donor core. The first term is band filling and depends on the mesh.

A symmetry restricts the form of the correction. Adding a constant to the potential leaves the total energy of a neutral cell unchanged but shifts every band energy. A correction built from band energies must therefore use differences from a reference that shifts with them. Let $f_k=w_k\eta_k$ be the number of electrons at mesh point $k$, with $\sum_kw_k=1$, $0\le\eta_k\le2$ and $\sum_kf_k=1$. The correction is
\begin{equation}
E_{\rm corr}=E_{\rm raw}-\sum_k f_k\max(e_k-\tilde e_C,0),
\qquad \tilde e_C=e_C+\Delta V .
\label{eq:correction}
\end{equation}
Here $e_k$ is an occupied energy in the donor cell, $e_C$ is the host band minimum, and $\Delta V$ is the shift of the electrostatic potential energy of an electron far from the donor. The weight multiplies the whole difference. All energies below are relative to an isolated ionised donor plus an electron at the host minimum, so $e_C=0$.

\section{Why eigenvalues give the correction}

The model treats the conduction electron in a spin-unpolarised mean field. Its density is $n=\sum_kf_k|\psi_k|^2$, and the donor carries a Gaussian charge density $en_D$ of width $\sigma$. With $\rho=e(n_D-n)$, the periodic potential $\phi$ obeys $\nabla^2\phi=-\rho/(\varepsilon_0\varepsilon)$ and is given zero cell average. The energy is
\begin{align}
E={}&\sum_kf_k\left\langle\psi_k\left|-\frac{\hbar^2\nabla^2}{2m^*}\right|\psi_k\right\rangle
+\frac12\int\rho\phi\,d^3r-E_{\rm self}\nonumber\\
&-C_x\int n^{4/3}d^3r,\qquad
C_x=\frac34\left(\frac3\pi\right)^{1/3}\frac{e^2}{4\pi\varepsilon_0\varepsilon}.
\label{eq:functional}
\end{align}
The integrals run over one cell. $E_{\rm self}$ is the self-energy of one isolated donor charge; subtracting it gives the stated energy zero. Exchange acts here on the donor electron's density alone and is screened by $\varepsilon$. This is a model choice: a semilocal calculation of the real crystal applies exchange to the total electron density.

Now vary the density. The electrostatic energy is a symmetric quadratic form in $\rho$, so its variation is $\int\phi\,\delta\rho\,d^3r=-e\int\phi\,\delta n\,d^3r$: the factor $1/2$ is cancelled by two equal terms. The exchange term varies by $-(4/3)C_x\int n^{1/3}\delta n\,d^3r$. The orbitals therefore satisfy
\begin{equation}
h\psi_k=e_k\psi_k,\qquad
h=-\frac{\hbar^2\nabla^2}{2m^*}-e\phi-\frac43C_xn^{1/3}.
\end{equation}
When the occupations change by $\delta f_k$, with $\sum_k\delta f_k=0$ to keep the cell neutral,
\begin{align}
\delta E&=\sum_k\delta f_k\langle\psi_k|h|\psi_k\rangle
+\sum_kf_k\left(\langle\delta\psi_k|h|\psi_k\rangle+
\langle\psi_k|h|\delta\psi_k\rangle\right)\nonumber\\
&=\sum_k e_k\,\delta f_k+\sum_kf_ke_k\,\delta\langle\psi_k|\psi_k\rangle
=\sum_k e_k\,\delta f_k .
\label{eq:derivative}
\end{align}
The second sum vanishes because the orbitals stay normalised.

Taking $f_k$ electrons from $e_k$ to a distant host minimum at $\tilde e_C$ thus changes the energy by $-f_k(e_k-\tilde e_C)$ to first order. Summing over the states above $\tilde e_C$ gives Eq.~(\ref{eq:correction}). The destination is a reservoir outside the small cell, so the density changes during the transfer. Higher-order terms are dropped, and they can leave errors of order $1/L$.

Two tests probe Eq.~(\ref{eq:derivative}) inside the cell. At $L=2.6$ nm, moving charge from one group of mesh points to $\Gamma$ gives a finite-difference slope of $-175.29$ meV per electron, equal to the level difference at this precision. At 1.3 nm, moving the whole electron from a $3\times3\times3$ mesh to $\Gamma$ changes the total energy by 496.9 meV, and the weighted eigenvalue differences give the same number. Neither test covers the transfer to the outside reservoir.

\section{The small-cell limit}

\subsection{Mesh dependence}

Consider a uniform electron, $n=1/L^3$. A shifted $2\times2\times2$ mesh has eight equivalent points with components $\pm\pi/(2L)$, so every electron has kinetic energy
\begin{equation}
t=\frac{\hbar^2}{2m^*}\,3\left(\frac{\pi}{2L}\right)^2
=\frac{3\pi^2}{8}\frac{\hbar^2}{m^*L^2}
=3.70\,E^*\left(\frac{a^*}{L}\right)^2 .
\end{equation}
A dense mesh instead fills a sphere of radius $k_F=(3\pi^2)^{1/3}/L$. The mean energy is three fifths of the energy at its surface:
\begin{equation}
\bar t=\frac35\frac{\hbar^2k_F^2}{2m^*}
=\frac{3(3\pi^2)^{2/3}}{10}\frac{\hbar^2}{m^*L^2}
=2.87\,E^*\left(\frac{a^*}{L}\right)^2 .
\end{equation}
A calculation at $\Gamma$ alone has zero kinetic energy. Refining the mesh removes the sampling error but leaves the filling $\bar t$.

\subsection{What remains after correction}

For the uniform electron, $\int n^{4/3}d^3r=L^3L^{-4}=1/L$. Let $E_{\rm lat}$ be the energy of the donor lattice in its neutralising background, less $E_{\rm self}$, and let $V_{\rm far}$ be the electron potential energy at the point farthest from the donors. Then
\begin{align}
E_{\rm raw}&=\sum_kf_kt_k+E_{\rm lat}-\frac{C_x}{L},\\
e_k&=t_k-\frac{4C_x}{3L},\qquad \tilde e_C=V_{\rm far}.
\end{align}
The donor potential does not appear in $e_k$ because its cell average is zero. If all occupied states lie above $\tilde e_C$, substitution gives
\begin{align}
E_{\rm corr}&=\sum_kf_kt_k+E_{\rm lat}-\frac{C_x}{L}
-\sum_kf_kt_k+\frac{4C_x}{3L}+V_{\rm far}\nonumber\\
&=E_{\rm lat}+V_{\rm far}+\frac{C_x}{3L}.
\label{eq:uniform}
\end{align}
The kinetic energy cancels for any such mesh. The remainder contains no hydrogenic binding. It scales as $1/L$ as long as the donor cores do not overlap; at 1.3 nm in the example below, overlap shifts it by about 0.7 meV.

\subsection{Why the potential must be aligned}

Let $A=e^2/(\varepsilon_0\varepsilon)$ and $\Omega=L^3$. In reciprocal space,
\begin{align}
E_{\rm lat}&=\frac{A}{2\Omega}\sum_{\mathbf G\ne0}
\frac{e^{-G^2\sigma^2}}{G^2}-E_{\rm self},\\
V_{\rm far}&=-\frac{A}{\Omega}\sum_{\mathbf G\ne0}
\frac{e^{-G^2\sigma^2/2}}{G^2}e^{i\mathbf G\cdot\mathbf r_{\rm far}} .
\end{align}
Differentiation with respect to $\sigma^2$ cancels $G^2$ in the denominators. Each remaining sum is a full lattice sum minus its $\mathbf G=0$ term, which is 1. By Poisson summation, the full sum becomes a sum of Gaussians centred on the donors. In $E_{\rm lat}$, the Gaussian at zero separation is cancelled by the derivative of $E_{\rm self}$; the others are negligible if the cores do not overlap. In $V_{\rm far}$, all are negligible at the far point. Only the terms $-1$ survive:
\begin{equation}
\frac{dE_{\rm lat}}{d\sigma^2}=+\frac{A}{2\Omega},\qquad
\frac{dV_{\rm far}}{d\sigma^2}=-\frac{A}{2\Omega}.
\end{equation}
The core terms $\pm A\sigma^2/(2\Omega)$ cancel in Eq.~(\ref{eq:uniform}), but only if the minimum is aligned. At $L=1.95$ nm, in the example below, reducing $\sigma$ from 0.30 to 0.20 nm changes $E_{\rm lat}$ by 7.2 meV in magnitude and the aligned sum by about 0.001 meV.

\section{The large-cell limit and the algorithm}

When $L$ is several times $a^*$, the electron binds to its donor. Its level falls below $\tilde e_C$, the maximum in Eq.~(\ref{eq:correction}) is zero, and $E_{\rm raw}$ itself tends to the energy of the isolated neutral donor. The procedure is as follows.
\begin{enumerate}
\item Find $e_C$ in the pure host. Obtain $\Delta V$ from the electrostatic potential at a site far from the donor.
\item Solve the neutral donor cell. Fill the conduction levels from below, with at most $2w_k$ electrons per band at each point.
\item Subtract $\sum_kf_k\max(e_k-\tilde e_C,0)$ from the total energy.
\item Repeat with another mesh and with larger cells. Record whether the occupied levels lie above or below $\tilde e_C$.
\end{enumerate}
An occupied level above $\tilde e_C$ marks a filled band. A level below $\tilde e_C$ does not by itself prove binding: in a small cell, exchange and alignment can place an extended state at $\Gamma$ below $\tilde e_C$. For a bound state the energy must also have stopped changing with the mesh and the cell size. The sum must not include a localised deep level, whose energy belongs to the defect.

\section{Worked example: a shallow donor in ZnO}

Take the rough values $m^*=0.28\,m_e$ and $\varepsilon=8.5$, with a chosen donor width $\sigma=0.30$ nm. Then $a^*=1.61$ nm and $E^*=105.5$ meV. A separate radial calculation with the same energy functional gives $-39.6$ meV for the isolated neutral donor. This is the reference for the errors below.

\subsection{The 1.3 nm cell}

This cell would hold roughly 185 atoms. On the shifted mesh, the raw energy is 357.1 meV, the occupied level 467.1 meV and the aligned minimum 58.3 meV. All mesh points are equivalent, so
\begin{equation}
E_{\rm corr}=357.1-(467.1-58.3)=-51.7\ {\rm meV}.
\end{equation}
The error falls from 397 meV to 12 meV in magnitude. The filling term, 409 meV, is smaller than the free kinetic energy of 596 meV because exchange lowers the occupied level and alignment raises the reference.

The corrected value should not be read as a binding energy. Equation~(\ref{eq:uniform}) gives $-48.9$ meV for a uniform electron in this cell. The further 3 meV comes from the density's response to the donor, which the uniform limit omits. The nearness to $-39.6$ meV is accidental. Without alignment the result would be $-110.1$ meV.

\subsection{Dependence on the mesh}

The $\Gamma$-centred $3\times3\times3$ mesh puts 0.074, 0.444 and 0.481 electrons at levels of $-128.7$, 224.4 and 577.4 meV. Its aligned minimum is 58.2 meV. Only the last two groups contribute:
\begin{equation}
0.444(224.4-58.2)+0.481(577.4-58.2)\simeq324\ {\rm meV}.
\end{equation}
The raw energy of 258.1 meV becomes $-65.7$ meV. The difference between the two meshes falls from 99 to 14 meV. The electrons at $\Gamma$ account for the remainder: they lie below the minimum by 186.9 meV, and $0.074\times186.9\simeq14$ meV.

With $\Gamma$ alone, the whole electron lies below the minimum. The correction is zero and the energy stays at $-238.8$ meV. Dropping the maximum and using the signed difference would give $-51.0$ meV, in line with the shifted mesh. That signed rule fails once the electron is bound. In the 13 nm cell it would turn the correct $-39.5$ meV into $-39.5-(-17.2-2.0)=-20.3$ meV. At 2.6 nm the correction reduces the difference between the shifted and centred meshes only from 25 to 17 meV, so mesh independence is not assured at intermediate sizes.

\subsection{Convergence with cell size}

On the shifted mesh, the corrected energies at 1.3, 1.95, 2.6 and 3.9 nm are $-51.7$, $-37.1$, $-30.2$ and $-31.2$ meV. The last two differ by only 1 meV, yet both lie 8 to 9 meV above the isolated donor. Agreement between successive cells is not proof of convergence here, because the description changes between them. At 2.6 nm the level is above the aligned minimum and the correction is 40.9 meV; at 3.9 nm it is below and the correction is zero.

At 5.2, 7.8 and 10.4 nm the energies are $-39.3$, $-40.5$ and $-39.8$ meV. The approach is not monotonic. At 13 nm, about eight effective Bohr radii, the result on this mesh agrees with the radial reference to about 0.1 meV. A higher plane-wave cutoff lowers the energies at 7.8 and 13 nm by about 0.15 meV.

The early agreement depends on the mesh. With $\Gamma$ alone, the energies at 5.2, 7.8 and 13 nm are about $-75$, $-54$ and $-42$ meV. Overlapping donor states form a band, and $\Gamma$ samples only its bottom. At the shifted points $\cos(k_xL)=\cos(k_yL)=\cos(k_zL)=0$, so the nearest-neighbour part of the dispersion vanishes. A denser mesh fills the lower part of the band: a shifted $4\times4\times4$ mesh gives $-48.6$, $-44.3$ and $-40.2$ meV at 5.2, 7.8 and 13 nm. The 5.2 and 7.8 nm cells are therefore not converged, although their energies on the shifted $2\times2\times2$ mesh lie close to the reference.

The 13 nm comparison has a limited meaning. With the denser mesh it supports the large-cell limit within the model to better than 1 meV. It does not test the accuracy of the model for ZnO.

\section{Physical error and use in defect calculations}

The model can be set beside real ZnO only roughly. Shallow donors there have binding energies of about 50 meV. For the same Gaussian donor, the one-electron solution without Hartree and exchange terms gives 48.7 meV, so the mean-field treatment underbinds by 9 meV. About 5 meV of this comes from the spin-unpolarised form of the exchange energy. The periodic donor density in the 1.3 nm cell is $4.6\times10^{20}$ cm$^{-3}$, typical of very heavy doping and far above that of lightly doped crystals. Of the assumptions estimated here, static screening changes the corrected small-cell energy most. If the ions are held fixed, only electronic screening acts. With the rough value 3.7 in place of 8.5, the uniform-electron remainder grows from $-49$ to $-112$ meV. The self-consistent corrected energy on the shifted mesh changes more, from $-52$ to $-127$ meV, because the electron responds more strongly to the less screened donor.

The treatment of exchange also matters. In the model it contributes 32 meV to the uniform-electron remainder at 1.3 nm. In a semilocal calculation, where exchange acts on the total density, a rough estimate with the mean valence density of ZnO gives only about 2 meV. The remainder would then be near $-80$ meV instead of $-49$ meV, so the small-cell values here should not be carried over to such calculations.

Band shape changes the filling term itself. A rough nonparabolic estimate with a 3.4 eV gap lowers the free kinetic energy from 0.60 to 0.55 eV. A mass 10\% lighter along one axis raises it by 22 meV. In the uniform limit these changes cancel between the total energy and the eigenvalue sum, provided the band energies come from the same calculation. A filling correction taken from a separate parabolic formula would lose that cancellation. Correlation for a uniform electron leaves under 1 meV after correction. The 1.3 nm cell has an effective $r_s\approx0.5$, where the Perdew--Wang parametrisation gives 0.9 meV; the Wigner formula, which is not valid at this density, gives only 0.1 meV.

The uncorrected error matters for compensation. In the dilute limit, with fixed chemical potentials, the concentration of neutral donors varies as $\exp(-E_f/k_BT)$, where $E_f$ is the formation energy. At a growth temperature of 900 K, an error of 0.397 eV changes it by
\begin{equation}
\frac{0.397\ {\rm eV}}{k_BT\ln10}=2.2\ \hbox{decades},
\end{equation}
and the donor appears too rare. Size and sign depend on the mesh. The value above is for the shifted $2\times2\times2$ mesh in the 1.3 nm model cell. A shifted $6\times6\times6$ mesh gives an error of 0.27 eV, or 1.5 decades. $\Gamma$ alone gives $-0.20$ eV, so the donor appears about one decade too common. The same error enters the ionised-donor concentration if its formation energy is obtained from the neutral one with a fixed ionisation energy. The balance against compensating acceptors is then biased. A formation energy computed directly from an ionised cell has no donor electron in the band and does not contain this filling error, though it needs its own charged-cell correction.

The numerical output below gives the cell series on the shifted $2\times2\times2$ mesh and the main contributions.

\section*{Numbers as computed}
\begin{verbatim}
Effective mass 0.28 m_e; static dielectric constant 8.5
Donor charge width 0.30 nm
Effective Bohr radius 1.606 nm
Effective Hartree 105.46 meV
Point-charge radial test -0.49992 effective Hartree
Isolated donor, local exchange -39.57 meV
Isolated donor, one electron -48.70 meV
Shifted 2x2x2 mesh; all energies in meV:
L(nm)  raw  occupied level  aligned minimum  filling  corrected
 1.30    357.07    467.13     58.31    408.82    -51.75
 1.95     88.44    177.45     51.93    125.52    -37.08
 2.60     10.63     81.72     40.87     40.85    -30.22
 3.90    -31.16     18.56     26.02      0.00    -31.16
 5.20    -39.30     -0.98     17.39      0.00    -39.30
 7.80    -40.46    -12.84      8.11      0.00    -40.46
10.40    -39.80    -16.07      3.85      0.00    -39.80
13.00    -39.52    -17.24      1.98      0.00    -39.52
Final cell minus isolated donor 0.05 meV
Other meshes; raw, filling, corrected in meV:
3x3x3 1.3 nm 258.13 323.83 -65.70
3x3x3 2.6 nm -14.18 32.84 -47.02
Gamma 1.3 nm -238.78 0.00 -238.78
Gamma 2.6 nm -137.55 0.00 -137.55
3x3x3, 1.3 nm: electrons in star, level (meV):
  000: 0.07407, -128.72
  100: 0.44444, 224.35
  110: 0.48148, 577.42
  111: 0.00000, 930.48
3x3x3, 1.3 nm aligned minimum 58.21 meV
Mesh spread raw 98.94 meV, corrected 13.95 meV
Occupation slope -175.292 meV, level difference -175.292 meV
Transfer: total 496.91 meV, levels 496.91 meV
Core width 0.30 to 0.20 nm: unaligned 7.176 meV, aligned -0.00111 meV
Uniform-electron corrected limit, 1.3 nm -48.94 meV
Uniform coefficient E*L -0.3755 effective Hartree Bohr
Corrected without alignment, 1.3 nm -110.06 meV
Gamma with signed shift, 1.3 nm -51.02 meV
Atoms in 1.3 nm cell, rough 185
Donor density, 1.3 nm cell 4.55e+20 cm^-3
Filling term 0.409 eV; free kinetic term 0.596 eV
Dense-mesh free kinetic term 0.462 eV
Nonparabolic kinetic estimate 0.550 eV (gap 3.4 eV)
10% lighter mass on one axis changes filling 22.1 meV
Uniform limit, electronic screening 3.7: -112.4 meV
Wigner correlation left after correction 0.11 meV
Self-interaction and exchange error 9.13 meV
Thermal energy at 300 K 25.85 meV
Raw energy error, 1.3 nm 0.397 eV
Concentration error at 900 K 2.22 decades
\end{verbatim}
